# Mass anisotropy and valley-orbit splitting of the silicon donor 1s level: verification in Python

```python
"""Result under test: in a cubic-symmetric donor potential, anisotropic masses
alone leave the six silicon 1s valley states degenerate (spin apart).
Intervalley coupling splits them into A1 (1), T2 (3) and E (2):
  A1 = E0 + delta - Dg - 4 Df,  T2 = E0 + delta + Dg,  E = E0 + delta - Dg + 2 Df
E0: single-valley 1s energy; delta: intravalley core shift;
-Dg, -Df: coupling of opposite and of perpendicular valleys.
Donor units: length eps*a0/mt, energy Hartree*mt/eps^2; gamma = mt/ml.
"""
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.constants import physical_constants, k as k_boltz, e as q_el
from pyscf import gto

ml, mt, eps = 0.916, 0.191, 11.7
a_lat, k_frac = 0.543, 0.85
gamma = mt / ml
hartree = physical_constants['Hartree energy in eV'][0] * 1e3
bohr = physical_constants['Bohr radius'][0] * 1e9
E_unit = hartree * mt / eps**2          # meV
L_unit = bohr * eps / mt                # nm


# ---------- single-valley donor in a Gaussian basis ----------
# the finite basis leaves errors of up to about 0.05 meV in the 1s, 2s, 2p levels
def integrals(ls):
    exponents = 0.012 * 2.4 ** np.arange(12)
    basis = [[l, [float(x), 1.0]] for l in ls for x in exponents]
    mol = gto.M(atom='H 0 0 0', basis={'H': basis}, spin=1,
                unit='Bohr', verbose=0)
    grad = mol.intor('int1e_ipovlpip', comp=9)[[0, 4, 8]]
    assert np.allclose(grad.sum(axis=0) / 2, mol.intor('int1e_kin'),
                       rtol=1e-7, atol=1e-7)
    at_origin = mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]
    return mol.intor('int1e_ovlp'), mol.intor('int1e_nuc'), grad, at_origin


def donor(ints, inv_mass):
    S, V, grad, _ = ints
    H = V + 0.5 * np.einsum('a,aij->ij', np.array(inv_mass), grad)
    return eigh(H, S)


even = integrals([0, 2, 4, 6])
odd = integrals([1, 3, 5])
orient = {'x': (gamma, 1, 1), 'y': (1, gamma, 1), 'z': (1, 1, gamma)}
E1s = {}
for name, inv_mass in orient.items():
    w_even, c_even = donor(even, inv_mass)
    w_odd = donor(odd, inv_mass)[0]
    E1s[name] = w_even[0] * E_unit
E2s = w_even[1] * E_unit
E2p0, E2pm = w_odd[0] * E_unit, w_odd[1] * E_unit
E0 = E1s['z']
assert max(E1s.values()) - min(E1s.values()) < 1e-5
assert abs(w_odd[1] - w_odd[2]) < 1e-7 and E2pm - E2p0 > 1.0
small_basis = donor(integrals([0, 2, 4]), orient['z'])[0][0] * E_unit
assert 0 <= small_basis - E0 < 0.1      # convergence in angular momentum

# isotropic donor with the same mean inverse mass
mean_inv = (2 + gamma) / 3
iso_s = donor(even, (mean_inv,) * 3)[0][0]
iso_p = donor(odd, (mean_inv,) * 3)[0][:3]
assert abs(iso_s + 0.5 / mean_inv) < 1e-3
assert np.ptp(iso_p) < 1e-7

# ---------- independent variational envelope exp(-sqrt(rho^2/a^2+z^2/b^2)) ----
gl_x, gl_w = np.polynomial.legendre.leggauss(300)


def trial_energy(p):
    a, b = np.exp(p)
    kinetic = 0.5 * (2 / a**2 + gamma / b**2) / 3
    inv_r = 0.5 * np.sum(gl_w / np.sqrt(a**2 * (1 - gl_x**2) + b**2 * gl_x**2))
    return kinetic - inv_r


fit = minimize(trial_energy, [0.0, -0.5], method='Nelder-Mead',
               options={'xatol': 1e-8, 'fatol': 1e-12})
a_env, b_env = np.exp(fit.x)
E_trial = fit.fun * E_unit
assert E0 < E_trial < 0.98 * E0         # variational bound, within 2 percent


# ---------- intervalley part of the Coulomb tail ----------
def coulomb_coupling(a, b, axis1, axis2, q):
    """Integral of F1*F2*cos(q.r)/r; the radial part is done analytically."""
    phi = 2 * np.pi * np.arange(600) / 600
    c = gl_x[:, None]
    s = np.sqrt(1 - c**2)
    n = [s * np.cos(phi), s * np.sin(phi), c + 0 * phi]
    decay = sum(np.sqrt((1 - n[i]**2) / a**2 + n[i]**2 / b**2)
                for i in (axis1, axis2))
    qn = sum(q[i] * n[i] for i in range(3))
    f = np.real(1 / (decay - 1j * qn)**2)
    return np.sum(gl_w[:, None] * f) * 2 * np.pi / 600 / (np.pi * a**2 * b)


hyd = coulomb_coupling(1, 1, 0, 2, (20, 0, -20))
assert abs(hyd / (4 / (4 + 800)) - 1) < 1e-6    # hydrogenic closed form
k0 = k_frac * 2 * np.pi / a_lat                 # 1/nm
kd = k0 * L_unit
tail_g = E_unit * coulomb_coupling(a_env, b_env, 2, 2, (0, 0, 2 * kd))
tail_f = E_unit * coulomb_coupling(a_env, b_env, 0, 2, (kd, 0, -kd))
tail_gap = 2 * tail_g + 4 * tail_f

# ---------- six-valley plane-wave model (box side 2 pi, hbar = mt = 1) ----------
# Each valley keeps only plane waves within sqrt(10) of its centre. The sizes of
# the splittings are not converged: larger sets make them two to four times larger.
patch = np.array([n for n in itertools.product(range(-3, 4), repeat=3)
                  if np.dot(n, n) <= 10])
n_pw, valley_k = len(patch), 12
centres = [sign * valley_k * np.eye(3)[ax] for ax in range(3) for sign in (1, -1)]
waves = np.vstack([c + patch for c in centres])
valley = np.repeat(np.arange(6), n_pw)
same_valley = valley[:, None] == valley[None, :]
q_sq = (waves[:, None, :] - waves[None, :, :])**2


def gaussian_well(depth, widths):
    w = np.array(widths)
    return (-depth * np.prod(w) / (2 * np.pi)**1.5
            * np.exp(-0.5 * (q_sq @ w**2)))


def kinetic_energy(ratio):
    return np.concatenate([0.5 * ((patch**2).sum(axis=1)
                                  - (1 - ratio) * patch[:, v // 2]**2)
                           for v in range(6)])


def six_levels(ratio, potential, intervalley=True):
    V = potential if intervalley else potential * same_valley
    return eigh(np.diag(kinetic_energy(ratio)) + V, eigvals_only=True,
                subset_by_index=[0, 5])


smooth = gaussian_well(8.0, (0.7, 0.7, 0.7))
core = gaussian_well(3.0, (0.07, 0.07, 0.07))
spread = {}
for label, ratio in (('isotropic', 1.0), ('anisotropic', gamma)):
    spread[label, 'smooth'] = np.ptp(six_levels(ratio, smooth))
    full = six_levels(ratio, smooth + core)
    spread[label, 'core'] = np.ptp(full)
    cut = six_levels(ratio, smooth + core, False)
    spread[label, 'cut'] = np.ptp(cut)
    assert spread[label, 'smooth'] < 1e-9 and spread[label, 'cut'] < 1e-9
    assert spread[label, 'core'] > 1e-3
    assert np.ptp(full[1:4]) < 1e-9 and np.ptp(full[4:6]) < 1e-9
    # couplings from single-valley ground states, then the 6x6 level formula
    C = np.zeros((6 * n_pw, 6))
    for v in range(6):
        sel = np.where(valley == v)[0]
        H = np.diag(kinetic_energy(ratio)[sel]) + smooth[np.ix_(sel, sel)]
        e_v, vec = eigh(H, subset_by_index=[0, 0])
        C[sel, v] = vec[:, 0] * np.sign(vec[:, 0].sum())
    h = C.T @ core @ C
    d, g, f = h[0, 0], -h[0, 1], -h[0, 2]
    predicted = e_v[0] + d + np.array([-g - 4 * f, g, g, g,
                                       -g + 2 * f, -g + 2 * f])
    gap_full, gap_pred = full - full[0], predicted - predicted[0]
    assert np.allclose(gap_full[1:], gap_pred[1:], rtol=0.03)
    assert abs((full[4] - full[1]) / (2 * f - 2 * g) - 1) < 0.10
    assert cut[0] < e_v[0] - 1e-4       # core shifts the uncoupled levels
model_gaps = (gap_full[1], gap_pred[1], gap_full[4], gap_pred[4])

stretched = gaussian_well(8.0, (0.7, 0.7, 0.9))
st_aniso = six_levels(gamma, stretched, False)
st_iso = six_levels(1.0, stretched, False)
assert np.ptp(st_iso) < 1e-9 and np.ptp(st_aniso) > 1e-2
groups = np.sort(np.diff(st_aniso))
assert groups[-1] > 1e-2 and groups[-2] < 1e-9

# ---------- worked donor with round core parameters ----------
delta, Df, Dg = -3.0, 2.0, 1.5          # meV
M = np.full((6, 6), -Df)
for v in range(6):
    M[v, v] = E0 + delta
    M[v, v ^ 1] = -Dg
levels = np.linalg.eigvalsh(M)
A1, T2, Ed = (E0 + delta - Dg - 4 * Df, E0 + delta + Dg,
              E0 + delta - Dg + 2 * Df)
assert np.allclose(levels, [A1, T2, T2, T2, Ed, Ed])
assert abs(levels.mean() - (E0 + delta)) < 1e-9


def a1_share(T):
    weight = np.exp(-(levels - levels[0]) / (k_boltz * T / q_el * 1e3))
    return weight[0] / weight.sum()


# ---------- sizes of neglected effects ----------
density_ratio = abs((even[3] @ c_even[:, 1]) / (even[3] @ c_even[:, 0]))
core_shift = A1 - E0
mixing = (core_shift * density_ratio)**2 / (E2s - E0)
strain, xi_u = 1e-4, 9.0                # rough shear deformation potential, eV
strain_split = xi_u * strain * 1e3
field = 1.0                             # kV/cm
drop = field * 1e5 * a_env * L_unit * 1e-9 * 1e3
stark = drop**2 / (E2p0 - E0)
N_d = 1e15                              # cm^-3
spacing = N_d**(-1 / 3) * 1e7

print(f"longitudinal, transverse mass: {ml}, {mt} electron masses")
print(f"relative permittivity: {eps}; mass ratio mt/ml: {gamma:.4f}")
print(f"lattice constant: {a_lat} nm; valley position: {k_frac} x 2pi/a")
print(f"valley wave number k0: {k0:.2f} 1/nm")
print(f"donor energy unit: {E_unit:.2f} meV; length unit: {L_unit:.3f} nm")
for name in 'xyz':
    print(f"1s energy, valley pair {name}: {E1s[name]:.3f} meV")
print(f"1s energy, smaller basis (l up to 4): {small_basis:.3f} meV")
print(f"1s energy, variational envelope: {E_trial:.3f} meV")
print(f"envelope radii a (transverse), b (longitudinal): "
      f"{a_env * L_unit:.2f}, {b_env * L_unit:.2f} nm")
print(f"2s energy: {E2s:.2f} meV")
print(f"2p0, 2p+- energies: {E2p0:.2f}, {E2pm:.2f} meV")
print(f"2p0 to 2p+- splitting: {E2pm - E2p0:.2f} meV")
print(f"isotropic donor, mean inverse mass: mass {mt / mean_inv:.4f}")
print(f"isotropic donor 1s, 2p: {iso_s * E_unit:.2f}, "
      f"{iso_p[0] * E_unit:.2f} meV")
print("truncated plane-wave model, spread of six lowest levels (model units):")
for label in ('isotropic', 'anisotropic'):
    print(f"  {label}, smooth well only: {spread[label, 'smooth']:.1e}")
    print(f"  {label}, with sharp core: {spread[label, 'core']:.5f}")
    print(f"  {label}, core, intervalley cut: {spread[label, 'cut']:.1e}")
print(f"  anisotropic T2-A1, full and formula: "
      f"{model_gaps[0]:.5f}, {model_gaps[1]:.5f}")
print(f"  anisotropic E-A1, full and formula: "
      f"{model_gaps[2]:.5f}, {model_gaps[3]:.5f}")
print(f"  stretched well, cut, anisotropic spread: {np.ptp(st_aniso):.4f}")
print(f"  stretched well, cut, isotropic spread: {np.ptp(st_iso):.1e}")
print(f"chosen delta, Df, Dg: {delta}, {Df}, {Dg} meV")
print(f"six levels without intervalley coupling: {E0 + delta:.2f} meV")
print(f"A1, T2, E levels: {levels[0]:.2f}, {levels[1]:.2f}, "
      f"{levels[4]:.2f} meV")
print(f"T2-A1 and E-A1 gaps: {levels[1] - levels[0]:.2f}, "
      f"{levels[4] - levels[0]:.2f} meV")
print(f"mean of the six coupled levels: {levels.mean():.2f} meV")
print(f"A1 share of 1s electrons at 30 K, 77 K: "
      f"{a1_share(30):.3f}, {a1_share(77):.3f}")
print(f"A1 share without coupling: {1 / 6:.3f}")
print(f"Coulomb tail Dg, Df, screened: {tail_g:.3f}, {tail_f:.3f} meV")
print(f"Coulomb tail T2-A1 gap, screened: {tail_gap:.2f} meV")
print(f"Coulomb tail T2-A1 gap, tail unscreened: {tail_gap * eps:.1f} meV")
print(f"core shift of A1: {core_shift:.2f} meV; "
      f"2s/1s amplitude at donor: {density_ratio:.3f}")
print(f"second-order 2s mixing shift of A1: {mixing:.2f} meV")
print(f"strain {strain:.0e}, deformation potential {xi_u} eV: "
      f"valley split {strain_split:.2f} meV")
print(f"field {field} kV/cm: drop over radius a {drop:.3f} meV, "
      f"Stark scale {stark:.4f} meV")
print(f"donor density {N_d:.0e} cm^-3: spacing {spacing:.0f} nm, "
      f"{spacing / (a_env * L_unit):.0f} radii a")
print("no test failed")
```

Printed output:

```
longitudinal, transverse mass: 0.916, 0.191 electron masses
relative permittivity: 11.7; mass ratio mt/ml: 0.2085
lattice constant: 0.543 nm; valley position: 0.85 x 2pi/a
valley wave number k0: 9.84 1/nm
donor energy unit: 37.97 meV; length unit: 3.242 nm
1s energy, valley pair x: -29.727 meV
1s energy, valley pair y: -29.727 meV
1s energy, valley pair z: -29.727 meV
1s energy, smaller basis (l up to 4): -29.671 meV
1s energy, variational envelope: -29.694 meV
envelope radii a (transverse), b (longitudinal): 2.43, 1.40 nm
2s energy: -8.40 meV
2p0, 2p+- energies: -10.88, -6.08 meV
2p0 to 2p+- splitting: 4.80 meV
isotropic donor, mean inverse mass: mass 0.2595
isotropic donor 1s, 2p: -25.79, -6.45 meV
truncated plane-wave model, spread of six lowest levels (model units):
  isotropic, smooth well only: 3.6e-15
  isotropic, with sharp core: 0.01831
  isotropic, core, intervalley cut: 1.3e-15
  anisotropic, smooth well only: 8.9e-16
  anisotropic, with sharp core: 0.02033
  anisotropic, core, intervalley cut: 2.2e-15
  anisotropic T2-A1, full and formula: 0.01696, 0.01692
  anisotropic E-A1, full and formula: 0.02033, 0.02029
  stretched well, cut, anisotropic spread: 0.0792
  stretched well, cut, isotropic spread: 1.3e-15
chosen delta, Df, Dg: -3.0, 2.0, 1.5 meV
six levels without intervalley coupling: -32.73 meV
A1, T2, E levels: -42.23, -31.23, -30.23 meV
T2-A1 and E-A1 gaps: 11.00, 12.00 meV
mean of the six coupled levels: -32.73 meV
A1 share of 1s electrons at 30 K, 77 K: 0.942, 0.526
A1 share without coupling: 0.167
Coulomb tail Dg, Df, screened: 0.173, 0.314 meV
Coulomb tail T2-A1 gap, screened: 1.60 meV
Coulomb tail T2-A1 gap, tail unscreened: 18.8 meV
core shift of A1: -12.50 meV; 2s/1s amplitude at donor: 0.345
second-order 2s mixing shift of A1: 0.87 meV
strain 1e-04, deformation potential 9.0 eV: valley split 0.90 meV
field 1.0 kV/cm: drop over radius a 0.243 meV, Stark scale 0.0031 meV
donor density 1e+15 cm^-3: spacing 100 nm, 41 radii a
no test failed
```
